**Marcus reorganization energy of an ion beside a metal**

The program evaluates λ = e²/(8πε₀) · (1/a − 1/(2d)) · (1/ε_op − 1/ε_s), where a is the ion radius, d the distance from the ion's centre to the metal, and ε_op and ε_s the optical and static permittivities of the oxide. For a = 0.126 nm, d = 0.3 nm, ε_op = 2.1 and ε_s = 3.9 it prints 0.992 eV. It asserts that the formula agrees with an integral of the squared field over the oxide half-space. It also asserts, on a lattice of polarizable sites beside a metal plane, that the energy of a sudden discharge equals the difference of the optical and static charging energies. Further assertions cover the multipole solution for the ion's interior, the Thomas–Fermi reflection coefficient of the metal, and the effective barrier for quantized vibrations, the last against a thermal Franck–Condon sum. In the output, replacing the oxide inside the ion by an empty cavity or a conductor shifts λ by less than 0.3% at this distance. A sharp-edged Thomas–Fermi metal with a rough screening length of 0.06 nm raises λ by about 3%. This is not a bound: a longer screening length raises it more, and electron spill-out at the metal surface, which is left out, acts the other way. A change of 0.02 nm in the radius shifts λ by about 0.2 eV. The estimate for bond-length changes uses assumed round values, and the error of treating the oxide as a continuum at this distance is not computed.

## Check in Python

```python
"""
Outer reorganization energy of an ion beside a metal (Marcus, image form):
  lam = e^2/(8 pi eps0) * (1/a - 1/(2 d)) * (1/eps_op - 1/eps_s)
a: ion radius, d: distance from ion centre to metal plane (nm),
eps_op, eps_s: optical and static relative permittivity of the oxide.
One electron is transferred. Energies in eV, lengths in nm.
The tests use field integrals, a lattice of polarizable sites, multipoles,
a finite-difference screening problem and a Franck-Condon sum.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import comb, eval_laguerre, eval_legendre

COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9   # eV nm
a, d, eps_op, eps_s = 0.126, 0.3, 2.1, 3.9
temperature = 300.0
kT = sc.k * temperature / sc.e


def marcus(radius, distance, e_op, e_st):
    geometry = 1 / radius - 1 / (2 * distance)
    return 0.5 * COULOMB * geometry * (1 / e_op - 1 / e_st)


lam = marcus(a, d, eps_op, eps_s)
pekar = 1 / eps_op - 1 / eps_s
assert abs(lam - 1.0) < 0.05


# --- Geometric factor from the squared field in the half-space -------------
def field_squared(r, u, with_ion):
    """Unit shell charge at origin, image -1 at z=-2d; u = cos(theta)."""
    x, z = r * np.sqrt(1 - u * u), r * u
    dist3 = (x**2 + (z + 2 * d)**2)**1.5
    ex, ez = -x / dist3, -(z + 2 * d) / dist3
    if with_ion:
        ex, ez = ex + x / r**3, ez + z / r**3
    return ex**2 + ez**2


nodes, weights = np.polynomial.legendre.leggauss(80)
field_integral = 0.0
for low_u, high_u in ((-1.0, 0.0), (0.0, 1.0)):
    for t, w in zip(nodes, weights):
        u = 0.5 * (low_u + high_u) + 0.5 * (high_u - low_u) * t
        wu = 0.5 * (high_u - low_u) * w
        r = 0.5 * a * (nodes + 1)                      # inside the shell
        inner = np.sum(0.5 * a * weights * field_squared(r, u, False) * r**2)
        s_min, s_max = max(0.0, -u / d), 1 / a         # s = 1/r outside
        s = 0.5 * (s_min + s_max) + 0.5 * (s_max - s_min) * nodes
        outer = np.sum(0.5 * (s_max - s_min) * weights
                       * field_squared(1 / s, u, True) / s**4)
        field_integral += 0.5 * wu * (inner + outer)
lam_field = 0.5 * COULOMB * field_integral * pekar
assert abs(lam_field / lam - 1) < 1e-5


# --- lam = W_op - W_s, from the vertical definition, on a site lattice -----
def dipole_tensor(vec):
    r = np.linalg.norm(vec)
    return (np.eye(3) - 3 * np.outer(vec, vec) / r**2) / r**3


ion = np.array([0.0, 0.0, 1.5])
sites = [np.array([x, y, z]) for x in (-1., 0., 1.) for y in (-1., 0., 1.)
         for z in (0.5, 1.5, 2.5)]
sites = [p for p in sites if np.linalg.norm(p - ion) > 0.1]
mirror = np.diag([1.0, 1.0, -1.0])
size = 3 * len(sites)
T = np.zeros((size, size))
E = np.zeros(size)
for i, ri in enumerate(sites):
    v, vi = ri - ion, ri - mirror @ ion
    E[3*i:3*i+3] = v / np.linalg.norm(v)**3 - vi / np.linalg.norm(vi)**3
    for j, rj in enumerate(sites):
        block = dipole_tensor(ri - mirror @ rj) @ (-mirror)
        if i != j:
            block = block + dipole_tensor(ri - rj)
        T[3*i:3*i+3, 3*j:3*j+3] = block
assert np.allclose(T, T.T)
alpha_fast, alpha_slow = 0.05, 0.04
one = np.eye(size)


def free_energy(charge, fast, slow):
    p = fast + slow
    return (fast @ fast / (2 * alpha_fast) + slow @ slow / (2 * alpha_slow)
            + 0.5 * p @ T @ p - charge * p @ E)


joint = np.block([[one / alpha_fast + T, T], [T, one / alpha_slow + T]])
assert np.linalg.eigvalsh(joint).min() > 0
slow_charged = np.linalg.solve(joint, np.concatenate([E, E]))[size:]
fast_follow = np.linalg.solve(one / alpha_fast + T, -T @ slow_charged)
lam_vertical = free_energy(0.0, fast_follow, slow_charged)
W_fast = -0.5 * E @ np.linalg.solve(one / alpha_fast + T, E)
W_all = -0.5 * E @ np.linalg.solve(one / (alpha_fast + alpha_slow) + T, E)
assert lam_vertical > 1e-3
assert abs(lam_vertical / (W_fast - W_all) - 1) < 1e-9


# --- Ion interior that is not oxide: multipoles, lengths in units of a -----
LMAX = 20
ell = np.arange(LMAX + 1)
H = 2 * d / a
sign = (-1.0)**ell
translate = (np.outer(sign, sign) * comb(ell[:, None] + ell, ell[:, None])
             / H**(ell[:, None] + ell + 1.0))


def multipoles(eps, eps_in):
    response = ell * (eps - eps_in) / (eps * (ell + 1) + eps_in * ell)
    source = np.zeros(LMAX + 1)
    source[0] = 1 / eps
    B = np.linalg.solve(np.eye(LMAX + 1) + response[:, None] * translate,
                        source)
    return B, -translate @ B


def lam_sphere(eps_in):
    work = []
    for eps in (eps_op, eps_s):
        B, A = multipoles(eps, eps_in)
        work.append(0.5 * COULOMB * (B[0] + A[0]) / a)
    return work[0] - work[1]


B, A = multipoles(eps_op, 1.0)
C = A + B
C[0] -= 1.0


def phi_out(r, u):
    ri = np.sqrt(r * r + H * H + 2 * r * H * u)
    ui = (r * u + H) / ri
    return np.sum(B * (eval_legendre(ell, u) / r**(ell + 1.0)
                       - sign * eval_legendre(ell, ui) / ri**(ell + 1.0)))


def phi_in(r, u):
    return 1 / r + np.sum(C * r**ell * eval_legendre(ell, u))


step = 1e-4
for u in (-0.9, -0.3, 0.4, 0.95):
    slope_out = (phi_out(1 + step, u) - phi_out(1 - step, u)) / (2 * step)
    slope_in = (phi_in(1 + step, u) - phi_in(1 - step, u)) / (2 * step)
    assert abs(phi_out(1.0, u) - phi_in(1.0, u)) < 1e-8
    assert abs(eps_op * slope_out - slope_in) < 1e-6
lam_cavity = lam_sphere(1.0)
lam_conductor = lam_sphere(1e12)
angle = np.arccosh(d / a)
capacity = a * np.sinh(angle) * np.sum(1 / np.sinh(np.arange(1, 200) * angle))
assert abs(lam_conductor / (0.5 * COULOMB * pekar / capacity) - 1) < 1e-8


# --- Imperfect screening by the metal (Thomas-Fermi) -----------------------
screen = 0.06


def reflection(k, eps, length):
    q = np.sqrt(k * k + 1 / length**2)
    return (eps * k - q) / (eps * k + q)


def lam_screened(length):
    work = []
    for eps in (eps_op, eps_s):
        image = quad(lambda k: reflection(k, eps, length)
                     * np.exp(-2 * k * d), 0, 40 / d, limit=200)[0]
        work.append(0.5 * COULOMB * (1 / a + image) / eps)
    return work[0] - work[1]


h, k_test = 0.001, 3.0
z = -1.0 + (np.arange(4000) + 0.5) * h                # metal at z < 0
perm = np.where(z < 0, 1.0, eps_op)
face = 2 * perm[1:] * perm[:-1] / (perm[1:] + perm[:-1])
diagonal = perm * k_test**2 + np.where(z < 0, 1 / screen**2, 0.0)
diagonal[1:] += face / h**2
diagonal[:-1] += face / h**2
diagonal[0] += 2 * perm[0] / h**2
diagonal[-1] += 2 * perm[-1] / h**2
bands = np.zeros((3, z.size))
bands[0, 1:], bands[1], bands[2, :-1] = -face / h**2, diagonal, -face / h**2
source_cell = int(np.argmin(abs(z - d)))
rhs = np.zeros(z.size)
rhs[source_cell] = 1 / h
green = solve_banded((1, 1), bands, rhs)[source_cell]
r_numeric = ((2 * eps_op * k_test * green - 1)
             * np.exp(2 * k_test * z[source_cell]))
# grid error is of order (h/screen)^2 and (k h)^2, well below 1e-3
assert abs(r_numeric / reflection(k_test, eps_op, screen) - 1) < 1e-3
assert abs(lam_screened(1e-6) / lam - 1) < 1e-4
lam_tf = lam_screened(screen)


# --- Quantized oxide vibrations: effective barrier in resonance ------------
def quantum_barrier(quantum):
    return kT * lam / quantum * np.tanh(quantum / (4 * kT))


modes = (0.06, 0.14)
for quantum in modes:
    S, x = lam / quantum, quantum / (2 * kT)
    n = np.arange(80)
    population = np.exp(-2 * x * n) * (1 - np.exp(-2 * x))
    overlap = np.sum(population * np.exp(-S) * eval_laguerre(n, S)**2)
    spread = S / np.sinh(x)
    exponent = -np.log(overlap * np.sqrt(2 * np.pi * spread))
    # the saddle-point form has a relative error near 1/(8 spread)
    assert abs(exponent - quantum_barrier(quantum) / kT) < 1 / (4 * spread)
assert abs(quantum_barrier(1e-4) / (lam / 4) - 1) < 1e-5

# --- Other neglected effects ----------------------------------------------
bonds, stiffness, stretch = 4, 50.0, 0.02             # -, N/m, nm
lam_inner = bonds * 0.5 * stiffness * (stretch * 1e-9)**2 / sc.e
surface_field = COULOMB / (eps_s * a**2) * 10         # V/nm to MV/cm


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("ion radius a", a, "nm")
show("centre-to-metal distance d", d, "nm")
show("ion-image distance 2d", 2 * d, "nm")
show("optical permittivity", eps_op, "", 1)
show("static permittivity", eps_s, "", 1)
show("e^2/(4 pi eps0)", COULOMB, "eV nm", 4)
show("1/a", 1 / a, "1/nm", 4)
show("1/(2d)", 1 / (2 * d), "1/nm", 4)
show("1/a - 1/(2d)", 1 / a - 1 / (2 * d), "1/nm", 4)
show("1/eps_op", 1 / eps_op, "", 5)
show("1/eps_s", 1 / eps_s, "", 5)
show("1/eps_op - 1/eps_s", pekar, "", 5)
show("reorganization energy lambda", lam, "eV")
show("lambda, converted", lam * sc.e * sc.N_A / 1000, "kJ/mol", 1)
show("lambda from field integral", lam_field, "eV")
show("slip: R = d instead of 2d", marcus(a, d / 2, eps_op, eps_s), "eV")
show("slip: factor one half missing", 2 * lam, "eV")
show("0.3 nm taken from ion surface", marcus(a, d + a, eps_op, eps_s), "eV")
show("ion far from metal", marcus(a, 1e9, eps_op, eps_s), "eV")
print("Neglected effects")
show("lambda, empty cavity in ion", lam_cavity, "eV", 4)
show("lambda, conducting sphere", lam_conductor, "eV", 4)
show("lambda, formula, same digits", lam, "eV", 4)
show("metal screening length (rough)", screen, "nm", 2)
show("lambda, screened metal", lam_tf, "eV")
show("lambda, a smaller by 0.02 nm", marcus(a - .02, d, eps_op, eps_s), "eV")
show("lambda, a larger by 0.02 nm", marcus(a + .02, d, eps_op, eps_s), "eV")
show("lambda, infinite eps_s", marcus(a, d, eps_op, np.inf), "eV")
show("assumed number of bonds", bonds, "", 0)
show("assumed bond stiffness", stiffness, "N/m", 0)
show("assumed bond length change", stretch, "nm", 2)
show("inner reorganization estimate", lam_inner, "eV")
show("continuum field at ion surface", surface_field, "MV/cm", 0)
show("temperature", temperature, "K", 0)
show("kT", kT, "eV", 5)
show("classical barrier lambda/4", lam / 4, "eV")
for quantum in modes:
    show(f"effective barrier, {quantum:.2f} eV mode",
         quantum_barrier(quantum), "eV")
print("done: every assertion held")
```

Printed output:

```
ion radius a: 0.126 nm
centre-to-metal distance d: 0.300 nm
ion-image distance 2d: 0.600 nm
optical permittivity: 2.1
static permittivity: 3.9
e^2/(4 pi eps0): 1.4400 eV nm
1/a: 7.9365 1/nm
1/(2d): 1.6667 1/nm
1/a - 1/(2d): 6.2698 1/nm
1/eps_op: 0.47619
1/eps_s: 0.25641
1/eps_op - 1/eps_s: 0.21978
reorganization energy lambda: 0.992 eV
lambda, converted: 95.7 kJ/mol
lambda from field integral: 0.992 eV
slip: R = d instead of 2d: 0.728 eV
slip: factor one half missing: 1.984 eV
0.3 nm taken from ion surface: 1.070 eV
ion far from metal: 1.256 eV
Neglected effects
lambda, empty cavity in ion: 0.9923 eV
lambda, conducting sphere: 0.9895 eV
lambda, formula, same digits: 0.9921 eV
metal screening length (rough): 0.06 nm
lambda, screened metal: 1.021 eV
lambda, a smaller by 0.02 nm: 1.229 eV
lambda, a larger by 0.02 nm: 0.820 eV
lambda, infinite eps_s: 2.150 eV
assumed number of bonds: 4
assumed bond stiffness: 50 N/m
assumed bond length change: 0.02 nm
inner reorganization estimate: 0.250 eV
continuum field at ion surface: 233 MV/cm
temperature: 300 K
kT: 0.02585 eV
classical barrier lambda/4: 0.248 eV
effective barrier, 0.06 eV mode: 0.223 eV
effective barrier, 0.14 eV mode: 0.160 eV
done: every assertion held
```
